# Rashba coefficient and spin-subband densities from two beating Shubnikov-de Haas frequencies

## The problem

The low-field magnetoresistance of an electron sheet in a quantum well oscillates periodically in $1/B$ and shows beats. Its Fourier spectrum in $1/B$ has two neighbouring peaks, at $f_1=43.0$ T and $f_2=40.0$ T. The cyclotron mass at the Fermi level, averaged over the two spin subbands, is $m=0.050\,m_0$, with $m_0$ the free-electron mass. One orbital subband is occupied, and its band is parabolic with a linear Rashba coupling,

$$H=\frac{\hbar^2k^2}{2m}+\alpha(\sigma_xk_y-\sigma_yk_x).$$

Find the densities of the two spin subbands and the Rashba coefficient $\alpha$. How far can the result be trusted if the oscillations are read at higher field, or if the band is not quite of this form?

## A tempting solution

For an ordinary two-dimensional electron gas the density follows from the oscillation frequency by $n=2ef/h$. Applied to each peak, with $h/e=4135.67$ T nm², this gives

$$n_1=2.08\times10^{12}\ \text{cm}^{-2},\qquad n_2=1.93\times10^{12}\ \text{cm}^{-2}.$$

Each spin subband holds one state per wavevector, so its Fermi circle has radius $k_i=\sqrt{4\pi n_i}$. The Rashba term separates the radii by $k_1-k_2=2m\alpha/\hbar^2$. Solving for $\alpha$ gives 13.83 meV nm.

The last two relations are correct. The fault is in the first. The 2 in $n=2ef/h$ counts two spin states sharing one Fermi circle and therefore one frequency. Here the spins have separated, and each frequency belongs to a circle with a single state per wavevector. The solution counts spin twice when it finds the density and once when it finds the radius. Every density is then too large by 2, and every radius, and with it $\alpha$, by $\sqrt2$.

Had the radius also been found with the spin-degenerate rule $k=\sqrt{2\pi n}$, the two errors would have cancelled in $\alpha$ but not in the densities. The low-field Hall density exposes the mistake: the doubled densities add up to $4.01\times10^{12}$ cm⁻², twice what the sheet of this problem contains.

## The Fermi circles

Take $\alpha>0$. The square of the spin operator in $H$ is

$$(\sigma_xk_y-\sigma_yk_x)^2=k_x^2+k_y^2-k_xk_y(\sigma_x\sigma_y+\sigma_y\sigma_x)=k^2,$$

because different Pauli matrices anticommute. The operator is traceless, so its eigenvalues are $+k$ and $-k$, and

$$E_\pm=\frac{\hbar^2k^2}{2m}\pm\alpha k.$$

Let the Fermi energy $E_F$, measured from the crossing at $k=0$, be positive. The lower branch has the larger radius $k_1$:

$$\frac{\hbar^2k_1^2}{2m}-\alpha k_1=E_F=\frac{\hbar^2k_2^2}{2m}+\alpha k_2 .$$

Moving the terms in $\alpha$ to one side gives $\hbar^2(k_1-k_2)(k_1+k_2)/2m=\alpha(k_1+k_2)$. The sum of the radii is not zero and divides out:

$$\alpha=\frac{\hbar^2}{2m}(k_1-k_2).\tag{1}$$

Inserting this in the first Fermi condition gives $E_F=\hbar^2k_1k_2/2m$. Reversing the sign of $\alpha$ exchanges the labels of the branches but leaves both radii unchanged, so the frequencies give $|\alpha|$ and not its sign.

Equation (1) fails when $E_F<0$. Both circles then lie on the lower branch, where $k^2-2k_\alpha k-2mE_F/\hbar^2=0$ with $k_\alpha=m\alpha/\hbar^2$. The sum of the two roots, not their difference, is $2k_\alpha$. At the border, $E_F=0$, the radii are $2k_\alpha$ and 0, and the density is $(2k_\alpha)^2/4\pi=k_\alpha^2/\pi$.

## From frequency to density

The link between frequency and radius can be derived from the Landau levels, which also show when it weakens. For charge $-e$ in a field $B$ along $z$, replace $\hbar\mathbf k$ by $\boldsymbol\pi=\mathbf p+e\mathbf A$, so that $[\pi_x,\pi_y]=-i\hbar eB$. Define $D=\sigma_x\pi_y-\sigma_y\pi_x$. With $\sigma_x\sigma_y=i\sigma_z=-\sigma_y\sigma_x$,

$$D^2=\pi^2+i\sigma_z[\pi_x,\pi_y]=\pi^2+\hbar eB\,\sigma_z .$$

Hence $\pi^2/2m=D^2/2m-\tfrac12\hbar\omega_c\sigma_z$, where $\omega_c=eB/m$. The Zeeman energy $\tfrac12g\mu_BB\sigma_z$, with $\mu_B=e\hbar/2m_0$, equals $\hbar\omega_c(gm/4m_0)\sigma_z$. Together,

$$H=\frac{D^2}{2m}+\frac{\alpha}{\hbar}D-\hbar\omega_c\,\delta\,\sigma_z,\qquad \delta=\frac12\left(1-\frac{gm}{2m_0}\right).$$

The eigenvalues of $\pi^2$ are $\hbar eB(2\nu+1)$ with $\nu=0,1,2,\dots$, so those of $D^2$ are $2\hbar eBN=2\hbar^2N/l^2$, with $l^2=\hbar/eB$. For $N\ge1$ two states share this value: $\nu=N$ with spin down and $\nu=N-1$ with spin up. Since $D$ anticommutes with $\sigma_z$, the cross terms cancel in

$$\left(\frac{\alpha}{\hbar}D-\hbar\omega_c\delta\sigma_z\right)^2=\frac{2\alpha^2N}{l^2}+\delta^2(\hbar\omega_c)^2 .$$

The operator in brackets is traceless in the two-state space, so both signs of the root occur:

$$E_N^\pm=N\hbar\omega_c\pm\sqrt{\frac{2\alpha^2N}{l^2}+\delta^2(\hbar\omega_c)^2}.$$

For $N=0$ there is one state, with spin down and energy $\hbar\omega_c\delta$.

Now treat $N$ as continuous and ask for its value at the Fermi energy, which is held fixed as $B$ varies. Set $x=E_F/\hbar\omega_c$ and $\kappa=k_\alpha^2l^2$. Since $\hbar\omega_c=\hbar^2/ml^2$, the condition $E_N=E_F$ becomes $(N-x)^2=2\kappa N+\delta^2$, with solutions

$$N=x+\kappa\pm\sqrt{\kappa(2x+\kappa)+\delta^2}.$$

From the zero-field results, $x=k_1k_2l^2/2$ and $\kappa=(k_1-k_2)^2l^2/4$. Therefore

$$x+\kappa=\frac{(k_1^2+k_2^2)l^2}{4},\qquad \kappa(2x+\kappa)=\left[\frac{(k_1^2-k_2^2)l^2}{4}\right]^2 .$$

The second relation uses $4k_1k_2+(k_1-k_2)^2=(k_1+k_2)^2$. If $\delta$ is negligible, the two solutions are

$$N_i=\frac{k_i^2l^2}{2}=\frac{f_i}{B},\qquad f_i=\frac{\hbar k_i^2}{2e}.\tag{2}$$

A level of ladder $i$ passes the Fermi energy whenever $N_i$ is an integer. The density of states there, which the low-field resistance is assumed to follow, then oscillates in $1/B$ with frequency $f_i$.

Each circle has area $\pi k_i^2$ and holds one state per $(2\pi)^2$ of wavevector area and unit sample area, so $n_i=k_i^2/4\pi$. With $k_i^2=2ef_i/\hbar$ from (2),

$$n_i=\frac{e f_i}{h},\qquad k_i=\sqrt{4\pi n_i},\qquad |\alpha|=\frac{\hbar^2}{m}\sqrt{\frac{\pi e}{h}}\left(\sqrt{f_1}-\sqrt{f_2}\right).\tag{3}$$

## The numbers

The densities are

$$n_1=\frac{43.0}{4135.67}\ \text{nm}^{-2}=1.040\times10^{12}\ \text{cm}^{-2},\qquad n_2=\frac{40.0}{4135.67}\ \text{nm}^{-2}=0.967\times10^{12}\ \text{cm}^{-2}.$$

Their sum is $2.007\times10^{12}$ cm⁻² and their difference $7.25\times10^{10}$ cm⁻². The radii are $k_1=0.36147$ nm⁻¹ and $k_2=0.34863$ nm⁻¹. The extra digits are kept because the difference, 0.01284 nm⁻¹, is small. With $\hbar^2/m_0=76.200$ meV nm²,

$$|\alpha|=\frac{76.200\times0.01284}{2\times0.050}\ \text{meV nm}=9.78\ \text{meV nm}=9.78\times10^{-12}\ \text{eV m}.$$

The Fermi energy is $E_F=96.0$ meV, and the spin splitting at the mean radius $\bar k=(k_1+k_2)/2$ is $2|\alpha|\bar k=6.95$ meV. The density at which (1) would fail is $1.3\times10^9$ cm⁻², more than a thousand times below that of the sheet.

The same result can be written in terms of $n=n_1+n_2$ and $\Delta n=n_1-n_2$. Use $\sqrt{n_1}-\sqrt{n_2}=\Delta n/(\sqrt{n_1}+\sqrt{n_2})$, then $(\sqrt{n_1}+\sqrt{n_2})^2=n+2\sqrt{n_1n_2}$, and finally $4n_1n_2=n^2-\Delta n^2$:

$$|\alpha|=\frac{\hbar^2}{m}\,\Delta n\,\sqrt{\frac{\pi}{n+\sqrt{n^2-\Delta n^2}}}.$$

For small splitting the denominator tends to $2n$. This replacement lowers $\alpha$ by the fraction $\Delta n^2/8n^2$ to leading order, here from 9.782 to 9.780 meV nm. Writing $2(n-\Delta n)$ instead is less accurate. Since $n-\Delta n=2n_2$, it replaces $\sqrt{n_1}+\sqrt{n_2}$ by $2\sqrt{n_2}$, an error of first order, $\Delta n/2n$. It gives 9.96 meV nm, which is 1.8 % too high relative to (3).

## Reading the beats at higher field

When $\delta$ is kept, the difference $S=N_1-N_2$ is twice the square root found above:

$$S=\sqrt{\left(\frac{\Delta f}{B}\right)^2+4\delta^2},\qquad \Delta f=f_1-f_2.\tag{4}$$

The sum $N_1+N_2=(f_1+f_2)/B$ does not contain $\delta$, so the fast oscillation keeps its frequency while the beat is distorted. A Fourier transform separates the two peaks reliably, whatever the phase of the beat, only if its window in $1/B$ is longer than about $1.5/\Delta f$, or about $2/\Delta f$ if the data are tapered with a Hann window. Near these lengths the overlapping peaks pull on each other. For two equal tones and a window of $2/\Delta f$ the separation can be off by about 15 % without a taper and by about 30 % with a Hann window; with the Hann window the error falls to about 2 % at $2.5/\Delta f$ and $3/\Delta f$. For a window well beyond these lengths, the separation is roughly an average, over the window, of the local rate $dS/d(1/B)$. Differentiating (4) gives for this rate

$$\Delta f_{\rm app}=\frac{(\Delta f)^2/B}{S}=\frac{\Delta f}{\sqrt{1+(2\delta B/\Delta f)^2}} .$$

For a rough $g=-4$, $\delta=\tfrac12(1+0.10)=0.55$. The local value of the apparent difference is 2.95 T at 0.5 T, 2.82 T at 1 T and 2.42 T at 2 T. Relative to the true 3.0 T it is low by 1.6, 6.1 and 19 %. Because $\alpha$ is nearly proportional to $\Delta f$ at fixed mean frequency, it is underestimated by nearly the same fractions.

The position of a single beat node errs in the opposite direction. For equal amplitudes,

$$\cos2\pi N_1+\cos2\pi N_2=2\cos[\pi(N_1+N_2)]\cos(\pi S),$$

so the nodes lie at $S=\tfrac12,\tfrac32,\dots$, as far as (4) allows these values. From (4), $B=\Delta f/\sqrt{S^2-4\delta^2}$. The node $S=3.5$ falls at 0.903 T, whereas neglect of $\delta$ would put it at $3.0/3.5=0.857$ T. Someone who sees it at 0.903 T and sets $\Delta f/B=3.5$ obtains 3.16 T, 5 % too much. The spacing of neighbouring nodes follows the local rate instead and errs low: the nodes $S=3.5$ and $4.5$ lie 0.347 T⁻¹ apart in $1/B$, which gives 2.88 T, 4 % too little.

A computed trace shows how both effects enter an analysis. The density of states at fixed $E_F$ and zero temperature was summed over Landau levels broadened into Lorentzians, with a width corresponding to a quantum mobility $\mu_q=40\,000$ cm²/Vs. A Fourier transform with a Hann window over 0.3 to 1.0 T gives peaks at 42.97 and 40.03 T. Formula (3) turns them into 9.60 meV nm, 1.9 % below the value used to build the trace. With $\delta$ set to zero and all else unchanged, the same analysis returns 9.78 meV nm, so the deficit comes from $\delta$.

Demodulating the first trace at 41.5 T and locating the minima of its envelope puts the nodes $S=3.5$ and $4.5$ at 0.902 and 0.687 T. These nodes also provide a remedy. By (4), $S^2$ is linear in $1/B^2$, with slope $(\Delta f)^2$ and intercept $4\delta^2$:

$$(\Delta f)^2=\frac{4.5^2-3.5^2}{0.687^{-2}-0.902^{-2}}\ \text{T}^2=\frac{8.00}{0.890}\ \text{T}^2,\qquad \Delta f=3.00\ \text{T}.$$

The intercept, $3.5^2-8.99\times1.229\approx1.2$, gives $2|\delta|\approx1.1$. The method requires the correct $S$ for each node and accurate node positions. Shifting the two nodes by 5 mT in opposite directions changes $\Delta f$ by about 2.5 % and moves $2|\delta|$ to about 0.7 or 1.4, so with real data it is better to fit a line through more than two nodes.

Low fields reduce the bias but also the signal. Averaging $\cos(2\pi E/\hbar\omega_c)$ over a Lorentzian of half width $\Gamma=\hbar e/2m\mu_q$ multiplies the fundamental by $e^{-2\pi\Gamma/\hbar\omega_c}=e^{-\pi/\mu_qB}$. This is 0.21 at 0.5 T, and numerical averaging over the thermal width of the Fermi edge at 1.6 K gives a further factor 0.45. These factors do not appear in (3), but they give the high-field end of the window more weight and so can increase the bias. For a trace with $\mu_q=10\,000$ cm²/Vs at 1.6 K, the analysis over 0.3 to 1.0 T gives an $\alpha$ about 3 % too low. The damping also broadens the peaks, so part of this comes from their overlap: with $\delta=0$ the result is still about 0.5 % low, and moving the upper edge of the window between 0.85 and 1.1 T gives deficits from 1 to 3 %.

## The mass and the form of the band

Equation (3) needs the mass at the Fermi level. For a general isotropic dispersion $\varepsilon(k)$ with the same Rashba term, the Fermi conditions give $\varepsilon(k_1)-\varepsilon(k_2)=\alpha(k_1+k_2)$. Expanding about $\bar k$, the even terms cancel and the left side is $\varepsilon'(\bar k)(k_1-k_2)$ up to third order in the difference. Hence

$$\alpha\simeq\frac{\varepsilon'(\bar k)}{2\bar k}(k_1-k_2)=\frac{\hbar^2}{2m_c}(k_1-k_2),\qquad m_c=\frac{\hbar^2\bar k}{\varepsilon'(\bar k)},$$

and $m_c$ is the cyclotron mass of $\varepsilon(k)$ at $\bar k$. The spin subbands themselves have slightly different masses. For the parabolic band both have the slope $\hbar^2\bar k/m$ at the Fermi level, so their masses are $mk_i/\bar k$, here $0.0509\,m_0$ and $0.0491\,m_0$. Equation (3) needs their mean; for the parabolic band, the mass of one peak alone would shift $\alpha$ by nearly 2 %.

To see what the mass $m_e$ at the bottom of the subband would do, measure $\varepsilon$ from there and take the two-band form $\varepsilon(1+\varepsilon/E_g)=\hbar^2k^2/2m_e$ with gap $E_g=0.8$ eV. Differentiation gives $m_c=m_e(1+2\varepsilon/E_g)$. Squaring and using the dispersion again, $m_c^2=m_e^2+2\hbar^2\bar k^2m_e/E_g$. For $m_c=0.050\,m_0$ the positive root is $m_e=0.0394\,m_0$. Using it in (3) would raise $\alpha$ by 27 %. The band-edge mass of the bulk material is smaller still, because the confinement energy also counts. For hard walls 10 nm apart, adding $(\pi/d)^2$ to $\bar k^2$ gives $0.033\,m_0$, which would raise $\alpha$ by 52 %. With barriers of about 0.5 eV the confinement is weaker and the figure is nearer 40 %. These bulk figures take 0.8 eV as the bulk gap, whereas the 27 % took it as the gap seen from the bottom of the subband. With 0.8 eV as the bulk gap, the mass at the bottom of the subband is $0.041\,m_0$ for hard walls and $0.040\,m_0$ for the finite barriers, and the error is 21 and 24 %. Both edge masses are inferred from the assumed $m_c$ and $E_g$ within the two-band form. They are not the measured masses of a particular alloy, for which the error can be considerably smaller.

A crystal without inversion symmetry adds Dresselhaus coupling. For a (001) well its linear part is $\beta(k_y\sigma_y-k_x\sigma_x)$, where $\beta=\gamma(\pi/d)^2$ for hard walls a distance $d$ apart. Adding the two spin fields as vectors gives, at polar angle $\varphi$, a splitting $2k\sqrt{\alpha^2+\beta^2-2\alpha\beta\sin2\varphi}$. If each frequency still measures the area of its contour, the difference of the areas depends, to leading order in the splitting, on the angular mean of this root. Expansion to second order in $\beta/\alpha$ gives

$$\left\langle\sqrt{\alpha^2+\beta^2-2\alpha\beta\sin2\varphi}\right\rangle\simeq\alpha\left(1+\frac{\beta^2}{2\alpha^2}-\frac{\beta^2}{4\alpha^2}\right)=\alpha\left(1+\frac{\beta^2}{4\alpha^2}\right).$$

The negative term comes from the square of the $\sin2\varphi$ term, whose mean is one half. With rough values $\gamma=27$ meV nm³ and $d=10$ nm, $\beta=2.7$ meV nm. Formula (3) then reads 1.9 % more than the true $\alpha$. Solving for the contours by iteration with the cubic terms included gives 1.8 %. In a field the areas give only the size of the effect: a Landau-level trace built as above, with the linear term added, shifts $\alpha$ by 1.1 % over 0.3 to 1.0 T and by 1.4 to 2.2 % over other windows in this range. Finite barriers let the wave function spread and so lower $\beta$. With half the hard-wall value, the linear estimate falls to about 0.5 %.

## Setting against a real well

The example is in the regime of an InGaAs/InAlAs quantum well, where densities of order $10^{12}$ cm⁻² and Rashba coefficients of several meV nm are typical as rough sizes. The value found here is towards the high side, and the quantum mobility used for the trace is optimistic. Of the band and field effects sized above, nonparabolicity moves the number most: in the two-band estimate, by 21 to 27 % if the mass at the bottom of the subband is used. For a real well the size of this error depends on the actual masses of the alloy. If the Fermi-level mass is used, the window from 0.3 to 1.0 T lowers the result by about 2 % for the trace above. The Dresselhaus term raises it by 1 to 2 % for hard walls and by less for finite barriers.

Reading errors are comparable. Differentiating (3), independent errors $\delta f$ in the two frequencies give

$$\delta\alpha=\frac{\hbar^2}{2m}\sqrt{\frac{\pi e}{h}}\;\delta f\,\sqrt{\frac1{f_1}+\frac1{f_2}} .$$

For $\delta f=0.05$ T this is 0.23 meV nm, or 2.4 % of $\alpha$, although each frequency is known to about 0.1 %. A relative error in the mass passes to $\alpha$ at the same size, with opposite sign.

Two peaks alone do not prove a spin splitting. If they came from two spin-degenerate orbital subbands, the total density would be $4.01\times10^{12}$ cm⁻², which a low-field Hall measurement could distinguish from $2.01\times10^{12}$ cm⁻² if the two subbands have similar mobilities. With unequal mobilities the Hall density lies below the total. If they came from two regions of a nonuniform, spin-degenerate sheet, the regional densities would be $2ef_i/h$, differing by about 7 %. For regions of equal area and mobility their mean would again be $2.01\times10^{12}$ cm⁻², and for other shares it would differ from this by less than 4 %, so the Hall density would hardly reveal the difference. In that case (3) would assign a Rashba coefficient to a sheet that need not have one.
